# Why a Clean Metal Spacer Leaves an Oscillating Tunnel Magnetoresistance: test program

```python
# RESULT UNDER TEST
# Junction: ferromagnet F1 | barrier | clean nonmagnetic metal N | ferromagnet F2.
# The difference between parallel and antiparallel conductance oscillates with
# the thickness d of N, with normal-incidence period pi/k_F. The oscillation is
# about zero only for a thick barrier; a thin one adds a constant offset.
# Its cause is the spin-dependent reflection r_s = (k - k_s)/(k + k_s) at N/F2.
# SYMBOLS
# k_F, k_s : Fermi wave numbers of N and of spin s in the ferromagnets (1/nm)
# kappa, b : decay constant (1/nm) and width (nm) of the barrier
# u        : squared in-plane wave number (1/nm^2)
# TMR      : (G_parallel - G_antiparallel)/G_antiparallel
# Energies are in eV, lengths in nm.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp

C = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # hbar^2/2m in eV nm^2
E_SPACER, MAGNET = 7.0, (8.0, 2.0)    # band depths below the Fermi level
HEIGHT, WIDTH = 1.5, 1.5              # barrier height (eV) and width (nm)
LAYER, MFP, TEMP, BIAS = 0.18, 10.0, 300.0, 0.010
UP, DOWN = 0, 1
NODES, WEIGHTS = np.polynomial.legendre.leggauss(160)


def crossing(d, s1, s2, u=0.0, b=WIDTH, spacer=E_SPACER, magnet=MAGNET,
             mass=1.0, shift=0.0, loss=0.0):
    """Exact probability of crossing the barrier, by matching waves.
    loss = 1/mean free path in the spacer; mass = barrier mass / m_e."""
    k1sq = (magnet[s1] + shift) / C - u
    k1 = np.sqrt(np.where(k1sq > 0, k1sq, 1.0))
    k2 = np.sqrt((magnet[s2] + shift) / C - u + 0j)
    k = np.sqrt((spacer + shift) / C - u + 0j) + 0.5j * loss
    kap = np.sqrt(mass * (HEIGHT - shift) / C + u)
    cos, sin = np.cos(k * d), np.sin(k * d)
    psi = cos - 1j * k2 * sin / k
    slope = 1j * k2 * cos + k * sin
    flux = np.imag(np.conj(psi) * slope)
    q, ch, sh = kap / mass, np.cosh(kap * b), np.sinh(kap * b)
    psi, slope = psi * ch - slope * sh / q, slope * ch - q * psi * sh
    incident = 0.5 * (psi + slope / (1j * k1))
    return np.where(k1sq > 0, flux / (k1 * np.abs(incident)**2), 0.0)


def summed(d, s1, s2, u_min=0.0, **kw):
    """Conductance per area in units of (e^2/h)/nm^2, all in-plane momenta."""
    b, mass = kw.get("b", WIDTH), kw.get("mass", 1.0)
    u_max = 25 * np.sqrt(mass * HEIGHT / C) / b
    half = 0.5 * (u_max - u_min)
    u = u_min + half * (NODES + 1)
    d = np.atleast_1d(d)[:, None]
    return crossing(d, s1, s2, u=u, **kw) @ WEIGHTS * half / (4 * np.pi)


def both(d, rule=summed, **kw):
    par = rule(d, UP, UP, **kw) + rule(d, DOWN, DOWN, **kw)
    anti = rule(d, UP, DOWN, **kw) + rule(d, DOWN, UP, **kw)
    return par, anti


def tmr(d, **kw):
    par, anti = both(d, **kw)
    return par / anti - 1


def measured_period(lo, hi, **kw):
    """Mean spacing of upward zero crossings of G_par - G_anti."""
    d = np.arange(lo, hi, 0.003)
    par, anti = both(d, **kw)
    y = par - anti
    i = np.where((y[:-1] < 0) & (y[1:] >= 0))[0]
    zeros = d[i] - y[i] * (d[i + 1] - d[i]) / (y[i + 1] - y[i])
    return (zeros[-1] - zeros[0]) / (len(zeros) - 1)


# ---------- derived quantities at normal incidence ----------
kF = np.sqrt(E_SPACER / C)
ks = np.sqrt(np.array(MAGNET) / C)
kappa = np.sqrt(HEIGHT / C)
r = (kF - ks) / (kF + ks)
phi = np.angle((kF - 1j * kappa) / (kF + 1j * kappa))
D_N = 4 * kappa * kF / (kappa**2 + kF**2)
D_F = 4 * kappa * ks / (kappa**2 + ks**2)
P1 = (D_F[0] - D_F[1]) / D_F.sum()
period = np.pi / kF
d0 = WIDTH * kF / kappa


def kernel(d, refl):
    return D_N * (1 - refl**2) / (1 + refl**2
                                  - 2 * refl * np.cos(2 * kF * d + phi))


def contrast_law(d, b):
    """(G_par-G_anti)/(G_par+G_anti) from the thick-barrier harmonic sum."""
    minus, plus = 0.0, 0.0
    for n in range(1, 31):
        wave = np.real(np.exp(1j * n * (2 * kF * d + phi))
                       / (1 + 1j * n * d * kappa / (b * kF)))
        minus = minus + (r[0]**n - r[1]**n) * wave
        plus = plus + (r[0]**n + r[1]**n) * wave
    return P1 * minus / (1 + plus)


# ---------- wave matching against direct integration of the equation ----------
d_test = 1.3
state = np.array([1.0, 1j * ks[DOWN]], dtype=complex)
for start, stop, ksq in ((WIDTH + d_test, WIDTH, kF**2),
                         (WIDTH, 0.0, -kappa**2)):
    run = solve_ivp(lambda x, y, q=ksq: np.array([y[1], -q * y[0]]),
                    (start, stop), state, method="DOP853",
                    rtol=1e-10, atol=1e-10)
    state = run.y[:, -1]
inc = 0.5 * (state[0] + state[1] / (1j * ks[UP]))
T_direct = ks[DOWN] / (ks[UP] * abs(inc)**2)
T_match = float(crossing(d_test, UP, DOWN))
assert abs(T_direct / T_match - 1) < 1e-6

# ---------- round-trip formula, its d = 0 limit, spin-independent mean ----------
d_line = np.linspace(0, 5, 701)
damp = np.exp(-2 * kappa * WIDTH)
for s1 in (UP, DOWN):
    for s2 in (UP, DOWN):
        law = damp * D_F[s1] * kernel(d_line, r[s2])
        assert np.max(abs(crossing(d_line, s1, s2) / law - 1)) < 1e-5
assert np.allclose(kernel(0.0, r), D_F, rtol=1e-12)
one = period * np.arange(400) / 400
means = [crossing(one, UP, s).mean() / (damp * D_F[UP]) for s in (UP, DOWN)]
assert np.allclose(means, D_N, rtol=1e-5)
K = [kernel(d_line, x) for x in r]
P2 = (K[0] - K[1]) / (K[0] + K[1])
assert np.allclose(tmr(d_line, rule=crossing), 2 * P1 * P2 / (1 - P1 * P2),
                   atol=1e-6)

# ---------- period: set by the spacer, not by the magnets ----------
p_normal = measured_period(1, 6, rule=crossing)
p_near = measured_period(1, 4)
p_far = measured_period(6, 12)
p_magnet = measured_period(6, 12, magnet=(9.0, 3.0))
p_spacer = measured_period(6, 12, spacer=5.0)
p_mass = measured_period(6, 12, mass=0.4)
period5 = np.pi / np.sqrt(5.0 / C)
assert abs(p_normal / period - 1) < 1e-3
assert abs(p_near / period - 1) < 0.02      # slow phase drift of oblique waves
for found, expected in ((p_far, period), (p_magnet, period),
                        (p_spacer, period5), (p_mass, period)):
    assert abs(found / expected - 1) < 0.006

# ---------- oblique incidence: law becomes exact as the barrier thickens ----------
errors = []
for b in (6.0, 12.0, 24.0):
    d = b * np.linspace(0.2, 2.0, 1800)
    par, anti = both(d, b=b)
    errors.append(np.max(abs((par - anti) / (par + anti)
                             - contrast_law(d, b))) / abs(P1 * (r[0] - r[1])))
assert errors[1] < 0.65 * errors[0] and errors[2] < 0.65 * errors[1]

# ---------- scattering in the spacer ----------
d_s = np.linspace(0.5, 5, 400)
scatter_error = 0.0
for s in (UP, DOWN):
    law = damp * D_F[UP] * kernel(d_s, r[s] * np.exp(-d_s / MFP))
    exact = crossing(d_s, UP, s, loss=1 / MFP)
    scatter_error = max(scatter_error, np.max(abs(exact / law - 1)))
assert scatter_error < 0.02                 # corrections of order 1/(k_F mfp)

# ---------- roughness by whole layers, first harmonic near 3 nm ----------
D_REF, PATCH = 3.0, 0.25
window = D_REF + period * np.arange(64) / 64


def first_harmonic(y):
    return 2 * abs(np.mean(y * np.exp(-2j * kF * window)))


def difference(d, **kw):
    par, anti = both(d, **kw)
    return par - anti


flat = difference(window)
rough = (1 - 2 * PATCH) * flat + PATCH * (difference(window - LAYER)
                                          + difference(window + LAYER))
rough_exact = first_harmonic(rough) / first_harmonic(flat)
rough_law = abs(1 - 2 * PATCH * (1 - np.cos(2 * kF * LAYER)))
assert abs(rough_exact - rough_law) < 0.03  # slow amplitude and phase drift

# ---------- whole atomic layers: aliased period ----------
n_fold = round(kF * LAYER / np.pi)
alias = np.pi / abs(kF - n_fold * np.pi / LAYER)
counts = np.arange(5, 45)
y = difference(counts * LAYER)
y = (y - y.mean()) * np.hanning(len(y))
q = np.linspace(0.03, 0.99, 4000) * np.pi / LAYER
power = abs(np.exp(-1j * np.outer(q, counts * LAYER)) @ y)
alias_found = 2 * np.pi / q[np.argmax(power)]
assert abs(alias_found / alias - 1) < 0.03

# ---------- sizes of neglected effects ----------
kT = const.k * TEMP / const.e
shifts = np.linspace(-11, 11, 45) * kT
thermal = 1 / (4 * np.cosh(shifts / (2 * kT))**2)
hot_diff, hot_sum = 0.0, 0.0
for e_shift, w in zip(shifts, thermal):
    par, anti = both(window, shift=e_shift)
    hot_diff = hot_diff + w * (par - anti)
    hot_sum = hot_sum + w * (par + anti)
par, anti = both(window)
thermal_factor = (first_harmonic(hot_diff) / hot_sum.mean()
                  / (first_harmonic(par - anti) / (par + anti).mean()))
assert 0.5 < thermal_factor < 1.0
bias_phase = 2 * D_REF * (np.sqrt((E_SPACER + BIAS) / C) - kF)
field = BIAS / (WIDTH * 1e-7) / 1e6
beyond = (summed(D_REF, UP, UP, u_min=ks[DOWN]**2)
          / summed(D_REF, UP, UP))[0]
assert beyond < 1e-3
RA = 1 / (both(D_REF)[0][0] * const.e**2 / const.h) / 1e6

# ---------- printed numbers ----------
print(f"band depth of spacer: {E_SPACER:.1f} eV")
print(f"band depths of magnets, up/down: {MAGNET[0]:.1f} / {MAGNET[1]:.1f} eV")
print(f"barrier height, width: {HEIGHT:.1f} eV, {WIDTH:.1f} nm")
print(f"k_F of spacer: {kF:.3f} 1/nm")
print(f"k_up, k_down: {ks[0]:.3f}, {ks[1]:.3f} 1/nm")
print(f"kappa: {kappa:.3f} 1/nm; exp(-2 kappa b): {damp:.3e}")
print(f"r_up, r_down: {r[0]:.4f}, {r[1]:.4f}")
print(f"barrier reflection phase phi: {phi:.4f} rad")
print(f"D_N: {D_N:.4f}; D_up, D_down direct: {D_F[0]:.4f}, {D_F[1]:.4f}")
print(f"thickness mean of D, up/down: {means[0]:.4f} / {means[1]:.4f}")
print(f"polarization P1: {P1:.4f}")
print(f"P2 range, normal incidence: {P2.min():.4f} to {P2.max():.4f}")
print(f"period pi/k_F: {period:.4f} nm")
print(f"measured period, normal incidence: {p_normal:.4f} nm")
print(f"measured, all angles, 1-4 nm: {p_near:.4f} nm")
print(f"measured, all angles, 6-12 nm: {p_far:.4f} nm")
print(f"same, magnets 9 and 3 eV: {p_magnet:.4f} nm")
print(f"same, spacer 5 eV: {p_spacer:.4f} nm (pi/k_F {period5:.4f} nm)")
print(f"crossover thickness d0: {d0:.3f} nm")
for d in (1.0, 3.0, 6.0):
    print(f"thick-barrier angle factor of first harmonic at {d:.0f} nm: "
          f"{1 / np.hypot(1, d / d0):.3f}")
print("law error / P1(r_up-r_down), b=6,12,24 nm: "
      + ", ".join(f"{x:.4f}" for x in errors))
print(f"TMR without spacer, all angles: {100 * tmr(0.0)[0]:.2f} %")
print("thickness (nm), TMR exact (%), TMR from harmonic law (%):")
for j in range(5):
    d = D_REF + j * period / 4
    c = contrast_law(d, WIDTH)
    print(f"  {d:.4f}  {100 * tmr(d)[0]:7.2f}  {200 * c / (1 - c):7.2f}")
near3 = 100 * tmr(window)
print(f"TMR range over this period: {near3.min():.2f} to {near3.max():.2f} %")
print(f"layer spacing: {LAYER:.2f} nm; folding integer n: {n_fold}")
print(f"aliased period, formula: {alias:.3f} nm = {alias / LAYER:.2f} layers")
print(f"aliased period, found: {alias_found:.3f} nm")
print("layers, thickness (nm), TMR (%):")
for n in range(10, 20):
    print(f"  {n}  {n * LAYER:.2f}  {100 * tmr(n * LAYER)[0]:7.2f}")
print(f"resistance-area product at 3 nm, parallel: {RA:.2e} ohm um2")
print(f"mean free path: {MFP:.0f} nm; exp(-d/mfp) at 3 nm: "
      f"{np.exp(-D_REF / MFP):.3f}")
print(f"largest error of scattering law: {100 * scatter_error:.2f} %")
print(f"roughness, area fraction one layer off each way: {PATCH:.2f}")
print(f"roughness factor, exact / law: {rough_exact:.3f} / {rough_law:.3f}")
print(f"thermal factor at {TEMP:.0f} K, 3 nm: {thermal_factor:.3f}")
print(f"phase shift at {1000 * BIAS:.0f} mV, 3 nm: {bias_phase:.4f} rad")
print(f"barrier field at that bias: {field:.3f} MV/cm")
print(f"period with barrier mass 0.4 m_e: {p_mass:.4f} nm")
print(f"up-up current share beyond minority cut-off: {beyond:.1e}")
print("no test failed")
```

Printed output:

```
band depth of spacer: 7.0 eV
band depths of magnets, up/down: 8.0 / 2.0 eV
barrier height, width: 1.5 eV, 1.5 nm
k_F of spacer: 13.555 1/nm
k_up, k_down: 14.491, 7.245 1/nm
kappa: 6.275 1/nm; exp(-2 kappa b): 6.683e-09
r_up, r_down: -0.0334, 0.3033
barrier reflection phase phi: -0.8671 rad
D_N: 1.5249; D_up, D_down direct: 1.4586, 1.9795
thickness mean of D, up/down: 1.5249 / 1.5249
polarization P1: -0.1515
P2 range, normal incidence: -0.3333 to 0.3333
period pi/k_F: 0.2318 nm
measured period, normal incidence: 0.2318 nm
measured, all angles, 1-4 nm: 0.2331 nm
measured, all angles, 6-12 nm: 0.2320 nm
same, magnets 9 and 3 eV: 0.2320 nm
same, spacer 5 eV: 0.2746 nm (pi/k_F 0.2742 nm)
crossover thickness d0: 3.240 nm
thick-barrier angle factor of first harmonic at 1 nm: 0.956
thick-barrier angle factor of first harmonic at 3 nm: 0.734
thick-barrier angle factor of first harmonic at 6 nm: 0.475
law error / P1(r_up-r_down), b=6,12,24 nm: 0.0328, 0.0167, 0.0084
TMR without spacer, all angles: 3.69 %
thickness (nm), TMR exact (%), TMR from harmonic law (%):
  3.0000    -4.10    -4.41
  3.0579     6.17     7.03
  3.1159     1.76     1.75
  3.1738    -5.45    -6.45
  3.2318    -4.13    -4.48
TMR range over this period: -6.30 to 6.53 %
layer spacing: 0.18 nm; folding integer n: 1
aliased period, formula: 0.806 nm = 4.48 layers
aliased period, found: 0.794 nm
layers, thickness (nm), TMR (%):
  10  1.80    -7.72
  11  1.98    -3.63
  12  2.16     5.74
  13  2.34     3.85
  14  2.52    -6.02
  15  2.70    -5.32
  16  2.88     2.24
  17  3.06     6.30
  18  3.24    -2.90
  19  3.42    -5.90
resistance-area product at 3 nm, parallel: 2.29e+06 ohm um2
mean free path: 10 nm; exp(-d/mfp) at 3 nm: 0.741
largest error of scattering law: 0.64 %
roughness, area fraction one layer off each way: 0.25
roughness factor, exact / law: 0.570 / 0.583
thermal factor at 300 K, 3 nm: 0.961
phase shift at 10 mV, 3 nm: 0.0581 rad
barrier field at that bias: 0.067 MV/cm
period with barrier mass 0.4 m_e: 0.2331 nm
up-up current share beyond minority cut-off: 1.2e-04
no test failed
```
